# Recovering a film's extinction coefficient from the decay of its growth fringes: a program that tests the result

```python
"""
Result under test: while a weakly absorbing film grows, the interference
amplitude in its normal-incidence reflectance falls by exp(-2 pi k/n) per
fringe, and k can be recovered from the turning points of the trace.
Symbols: film index N = n + i k (fields vary as exp(-i omega t)), substrate
index ns, vacuum outside, wavelength lam, thickness d (both in nm).
rho = |vacuum/film reflection coefficient|; x = amplitude returned from the
film/substrate face, |r12| exp(-4 pi k d/lam). Turning points are numbered
j = 1, 2, ... (odd: maximum, even: minimum, for n > ns), two per fringe.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.signal import find_peaks, savgol_filter

lam, n, k, ns = 650.0, 4.0, 0.10, 1.5
rate, noise = 0.25, 0.001            # nm/s, rms noise of R
fringe = lam / (2 * n)


def stack(d, n=n, k=k, ns=ns):
    """Reflection coefficient and transmittance from field continuity."""
    N = n + 1j * k
    beta = 2 * np.pi * N * d / lam
    B = np.cos(beta) - 1j * ns / N * np.sin(beta)
    C = ns * np.cos(beta) - 1j * N * np.sin(beta)
    r = (B - C) / (B + C)
    return r, ns * np.abs((1 + r) / B)**2


def reflectance(d, **kw):
    return np.abs(stack(d, **kw)[0])**2


def coefficients(n, k, ns):
    N = n + 1j * k
    return (1 - N) / (1 + N), (N - ns) / (N + ns)


def turning_point(j, n=n, k=k, ns=ns):
    """Reflectance at the j-th turning point, by numerical search."""
    sign = -1 if j % 2 else 1
    quarter = lam / (4 * n)
    res = minimize_scalar(
        lambda d: sign * reflectance(d, n=n, k=k, ns=ns),
        bounds=((j - 0.4) * quarter, (j + 0.4) * quarter),
        method="bounded", options={"xatol": 1e-7})
    return sign * res.fun


def height(R):
    """Peak-to-valley height from each point and its two neighbours."""
    return np.abs(R[1:-1] - (R[:-2] + R[2:]) / 2)


def read_turning_points(trace):
    smooth = savgol_filter(trace, 41, 2)
    top = find_peaks(smooth, prominence=0.05)[0]
    bottom = find_peaks(-smooth, prominence=0.05)[0]
    where = np.sort(np.concatenate([top, bottom]))
    return where, smooth[where]


def log_slope(values):
    return np.polyfit(np.arange(len(values)), np.log(values), 1)[0]


def invert(R):
    """n, k and the x values from turning-point reflectances alone."""
    u = np.arctanh(np.sqrt(R))
    neighbours = (u[:-2] + u[2:]) / 2
    x = np.tanh(np.abs(u[1:-1] - neighbours) / 2)
    rho = np.tanh(np.mean((u[1:-1] + neighbours) / 2))
    n_found = (1 + rho) / (1 - rho)
    return n_found, -log_slope(x) / np.pi * n_found, x


def analyse(trace):
    R = read_turning_points(trace)[1]
    assert len(R) == 16
    return invert(R)


# Reflectance against direct integration of the wave equation, and against
# the multiple-reflection sum in closed form
r01, r12 = coefficients(n, k, ns)
for d in (30.0, 140.0, 410.0):
    k0 = 2 * np.pi / lam
    sol = solve_ivp(lambda z, y: [y[1], -(n + 1j * k)**2 * y[0]],
                    (k0 * d, 0), [1 + 0j, 1j * ns],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    E, dE = sol.y[:, -1]
    R_ode = abs((E + 1j * dE) / (E - 1j * dE))**2
    assert abs(R_ode - reflectance(d)) < 1e-7
    p = r12 * np.exp(2j * k0 * (n + 1j * k) * d)
    assert abs(R_ode - abs((r01 + p) / (1 + r01 * p))**2) < 1e-7

# Lossless film: energy balance and the full peak-to-valley height
r_free, T_free = stack(np.linspace(0, 200, 50), k=0.0)
assert np.allclose(np.abs(r_free)**2 + T_free, 1)
a, b = [abs(c) for c in coefficients(n, 0.0, ns)]
full_height = 4*a*b*(1 - a**2)*(1 - b**2) / (1 - a**2 * b**2)**2
found = turning_point(1, k=0.0) - turning_point(2, k=0.0)
assert abs(found - full_height) < 1e-8


# artanh sqrt(R) = artanh rho +- artanh x, with an error of order k^2
def law_error(k_test):
    c01, c12 = coefficients(n, k_test, ns)
    worst = 0
    for j in range(1, 5):
        x = abs(c12) * np.exp(-np.pi * k_test / n * j)
        u = np.arctanh(abs(c01)) - (-1)**j * np.arctanh(x)
        got = np.arctanh(np.sqrt(turning_point(j, k=k_test)))
        worst = max(worst, abs(got - u))
    return worst


error_ratio = law_error(0.02) / law_error(0.01)
assert 3.5 < error_ratio < 4.5


# Slope factor F of the plain fringe height, on three substrates
def slope_factor(rho, x):
    return (1 - 2 * x**2 / (1 - x**2)
            + 4 * rho**2 * x**2 / (1 - rho**2 * x**2))


for ns_test in (1.5, 2.5, 3.5):
    kt = 0.02
    R = np.array([turning_point(j, k=kt, ns=ns_test) for j in range(2, 7)])
    A = height(R)
    measured = np.log(A[2] / A[0]) / (-2 * np.pi * kt / n)
    c01, c12 = coefficients(n, kt, ns_test)
    x_mid = abs(c12) * np.exp(-4 * np.pi * kt / n)
    assert abs(measured - slope_factor(abs(c01), x_mid)) < 0.01

# Example: noise-free fringe-height ratios approach the simple law
q = np.exp(-2 * np.pi * k / n)
R_exact = np.array([turning_point(j) for j in range(1, 17)])
A_exact = height(R_exact)
first_ratio = A_exact[2] / A_exact[0]
last_ratio = A_exact[-1] / A_exact[-3]
assert abs(last_ratio - q) < 0.4 * abs(first_ratio - q)

# Synthetic noisy trace and blind recovery
total = 8.3 * fringe
time = np.arange(0, total / rate, 1.0)
thick = rate * time
clean = reflectance(thick)
rng = np.random.default_rng(7)
trace = clean + noise * rng.standard_normal(len(time))
where, R_read = read_turning_points(trace)
n_fit, k_fit, x_fit = analyse(trace)
k_plain = -log_slope(height(R_read)) / np.pi * n_fit
assert abs(n_fit / n - 1) < 0.01 and abs(k_fit / k - 1) < 0.01
assert abs(k_plain - k) > 2 * abs(k_fit - k) and k_plain < k

many = np.array([analyse(clean + noise * rng.standard_normal(len(time)))[:2]
                 for _ in range(200)])
assert abs(many[:, 1].mean() / k - 1) < 0.01

# The growth rate need not be known or constant
s = time / time[-1]
drifting = thick[-1] * (s + 0.2 * s**2) / 1.2
n_ref, k_ref, _ = analyse(clean)
k_drift = analyse(reflectance(drifting))[1]
assert abs(k_drift / k_ref - 1) < 0.005

# Neglected effects, passed through the same analysis without noise
# (1) incoherent reflection from an uncoated substrate back face
T = stack(thick)[1]
N = n + 1j * k
beta = 2 * np.pi * N * thick / lam
Y = ((np.cos(beta) - 1j * N * np.sin(beta))
     / (np.cos(beta) - 1j / N * np.sin(beta)))
R_inside = np.abs((ns - Y) / (ns + Y))**2
R_back = ((ns - 1) / (ns + 1))**2
n_back, k_back, _ = analyse(clean + T**2 * R_back / (1 - R_inside * R_back))
# (2) thickness spread over the laser spot, uniform within +-1 %
spread = 0.01
offsets = spread * (np.arange(40) + 0.5 - 20) / 20
blurred = np.mean([reflectance(thick * (1 + e)) for e in offsets], axis=0)
n_blur, k_blur, _ = analyse(blurred)
assert k_blur / n_blur > k_ref / n_ref
# (3) surface roughness growing in proportion to thickness (scalar model)
sigma_end = 3.0
g = 2 * np.pi / lam * sigma_end * thick / thick[-1]
p = r12 * np.exp(2j * beta)
r_rough = (r01 * np.exp(-2 * g**2)
           + (1 - r01**2) * np.exp(-(g * (n - 1))**2) * p
           / (1 + r01 * np.exp(-2 * (g * n)**2) * p))
n_rough, k_rough, _ = analyse(np.abs(r_rough)**2)
# (4) reflectance scale 1 % too high
n_gain, k_gain, _ = analyse(1.01 * clean)
# (5) k after cooling: absorption proportional to (E - gap)^2, rough values
photon = constants.h * constants.c / (lam * 1e-9) / constants.e
gap_hot, gap_slope, cooling = 1.60, 4e-4, 225.0
gap_cold = gap_hot + gap_slope * cooling
k_cold = k * ((photon - gap_cold) / (photon - gap_hot))**2

print(f"Inputs: n={n}, k={k}, ns={ns}, wavelength={lam} nm")
print(f"Growth rate {rate} nm/s, 1 reading/s, noise in R {noise}")
print(f"Fringe thickness {fringe:.2f} nm, final thickness {thick[-1]:.1f} nm")
print(f"Absorption coefficient 4 pi k/lam = {4*np.pi*k/lam*1e7:.3e} 1/cm")
print(f"rho = {abs(r01):.4f}, |r12| = {abs(r12):.4f}")
print(f"Law exp(-2 pi k/n) = {q:.4f} per fringe")
print(f"Returned intensity factor exp(-4 pi k/n) = {q**2:.4f} per fringe")
print(f"Noise-free height ratio, points 2 to 4: {first_ratio:.4f}")
print(f"Noise-free height ratio, points 13 to 15: {last_ratio:.4f}")
print(f"Slope factor F at |r12|: {slope_factor(abs(r01), abs(r12)):.3f}")
print(f"Turning-point law error, k=0.02 over k=0.01: {error_ratio:.3f}")
print("Noisy trace: j, time (s), R, recovered x")
for i, (w, R) in enumerate(zip(where, R_read)):
    xs = f"{x_fit[i-1]:.4f}" if 0 < i < len(R_read) - 1 else "-"
    print(f"  {i+1:2d}  {time[w]:6.0f}  {R:.4f}  {xs}")
print(f"Slope of ln x per turning point: {log_slope(x_fit):.5f}")
print(f"Recovered factor per fringe: {np.exp(2*log_slope(x_fit)):.4f}")
print(f"Recovered n = {n_fit:.4f}, k = {k_fit:.5f}")
print(f"k from plain fringe heights = {k_plain:.5f}")
print(f"200 noise draws: n = {many[:,0].mean():.4f} +- {many[:,0].std():.4f}")
print(f"200 noise draws: k = {many[:,1].mean():.5f} +- {many[:,1].std():.5f}")
print(f"Noise-free: n = {n_ref:.4f}, k = {k_ref:.5f}")
print(f"Growth rate rising by 40 % of its start value: k = {k_drift:.5f}")
print("Neglected effects (noise-free, same analysis):")
print(f"  back face, R={R_back:.3f}: n = {n_back:.3f}, k = {k_back:.4f}")
print(f"  thickness spread +-{100*spread:.0f} %: n = {n_blur:.3f}, "
      f"k = {k_blur:.4f}")
print(f"  roughness to {sigma_end} nm: n = {n_rough:.3f}, k = {k_rough:.4f}")
print(f"  R scale 1 % high: n = {n_gain:.3f}, k = {k_gain:.4f}")
print(f"  photon {photon:.3f} eV, gap {gap_hot:.2f} eV hot, "
      f"{gap_cold:.2f} eV after cooling {cooling:.0f} K")
print(f"  k after cooling (rough edge model) = {k_cold:.3f}")
print("PASS")
```

It prints:

```
Inputs: n=4.0, k=0.1, ns=1.5, wavelength=650.0 nm
Growth rate 0.25 nm/s, 1 reading/s, noise in R 0.001
Fringe thickness 81.25 nm, final thickness 674.2 nm
Absorption coefficient 4 pi k/lam = 1.933e+04 1/cm
rho = 0.6002, |r12| = 0.4548
Law exp(-2 pi k/n) = 0.8546 per fringe
Returned intensity factor exp(-4 pi k/n) = 0.7304 per fringe
Noise-free height ratio, points 2 to 4: 0.8686
Noise-free height ratio, points 13 to 15: 0.8565
Slope factor F at |r12|: 0.800
Turning-point law error, k=0.02 over k=0.01: 3.951
Noisy trace: j, time (s), R, recovered x
   1     161  0.6641  -
   2     324  0.0763  0.3893
   3     487  0.6229  0.3599
   4     649  0.1121  0.3328
   5     813  0.5870  0.3078
   6     974  0.1453  0.2845
   7    1138  0.5555  0.2629
   8    1300  0.1754  0.2430
   9    1460  0.5283  0.2249
  10    1624  0.2011  0.2079
  11    1784  0.5041  0.1919
  12    1949  0.2239  0.1776
  13    2110  0.4842  0.1644
  14    2274  0.2436  0.1519
  15    2435  0.4665  0.1405
  16    2599  0.2603  -
Slope of ln x per turning point: -0.07843
Recovered factor per fringe: 0.8548
Recovered n = 4.0030, k = 0.09994
k from plain fringe heights = 0.09564
200 noise draws: n = 4.0040 +- 0.0007
200 noise draws: k = 0.10006 +- 0.00013
Noise-free: n = 4.0038, k = 0.10009
Growth rate rising by 40 % of its start value: k = 0.10011
Neglected effects (noise-free, same analysis):
  back face, R=0.040: n = 4.064, k = 0.0984
  thickness spread +-1 %: n = 4.015, k = 0.1041
  roughness to 3.0 nm: n = 4.001, k = 0.1007
  R scale 1 % high: n = 4.047, k = 0.1012
  photon 1.907 eV, gap 1.60 eV hot, 1.69 eV after cooling 225 K
  k after cooling (rough edge model) = 0.050
PASS
```
